\section*{Ellipsoidal critical nuclei in ferroelectrics with anisotropic gradient energy}

\section{A droplet with a sharp wall}

Consider a uniaxial ferroelectric in which a field $E$ favours the domain $P>0$ over the domain $P<0$. Let a closed wall, thin compared with its size, surround a droplet of the favoured domain. The gradient energy density is $\frac12\sum_i g_i(\partial_iP)^2$ with $g_i>0$, and $i=x,y,z$ runs over the principal axes of the gradient tensor. Depolarization and elastic fields are left out here; the first is sized at the end.

Across a flat wall with unit normal $\mathbf n$, $P$ depends on the distance $\ell$ along $\mathbf n$, so $\partial_iP=n_i\,dP/d\ell$ and the effective coefficient is $g_n=\sum_i g_in_i^2$. Let $U_0(P)\ge0$ be the bulk energy density at $E=0$, measured from the two equal wells. Since $\frac12a^2+\frac12b^2\ge ab$,
\begin{equation}
\int\Big[\tfrac12 g_n\Big(\frac{dP}{d\ell}\Big)^2+U_0\Big]d\ell\;\ge\;\sqrt{g_n}\int\sqrt{2U_0}\,dP ,
\end{equation}
with equality when $\sqrt{g_n}\,dP/d\ell=\sqrt{2U_0}$. The wall tension is therefore
\begin{equation}
\sigma(\mathbf n)=s_0\sqrt{\textstyle\sum_i g_in_i^2},\qquad s_0=\int\sqrt{2U_0}\,dP .
\end{equation}

Now set $x_i=\sqrt{g_i}\,u_i$, that is $\mathbf x=D\mathbf u$ with $D=\mathrm{diag}(\sqrt{g_i})$, and write $\Gamma=g_xg_yg_z$, so that $\det D=\sqrt\Gamma$. Displace a surface element by $D\boldsymbol\eta$. It sweeps the volume $(D\boldsymbol\eta)\cdot\mathbf n\,dA$, which must equal $\sqrt\Gamma\,\boldsymbol\eta\cdot\mathbf m\,dA_u$, where $\mathbf m$ and $dA_u$ are the normal and area in $\mathbf u$ space. As $\boldsymbol\eta$ is arbitrary, $D\mathbf n\,dA=\sqrt\Gamma\,\mathbf m\,dA_u$. Taking lengths gives $\sigma(\mathbf n)\,dA=s_0\sqrt\Gamma\,dA_u$. With $\Delta f$ the bulk energy gained per volume, the droplet energy is
\begin{equation}
F=\sqrt\Gamma\,\big(s_0A_u-\Delta f\,\Omega_u\big),
\end{equation}
where $\Omega_u$ is the volume in $\mathbf u$ space. The anisotropy has become a prefactor. At given $\Omega_u$ the least area is that of a sphere, so the bracket is $4\pi R^2s_0-\frac{4\pi}{3}R^3\Delta f$. Its derivative vanishes at $R=2s_0/\Delta f$, where
\begin{equation}
\Delta F=\sqrt\Gamma\,\frac{16\pi s_0^3}{3\,\Delta f^2}=\frac{16\pi\,\sigma_x\sigma_y\sigma_z}{3\,\Delta f^2},\qquad \sigma_i=\sqrt{g_i}\,s_0 .
\label{thin}
\end{equation}
In real space the sphere is an ellipsoid with semi-axes $\sqrt{g_i}\,R$. It is long where the gradient coefficient is large.

\section{The general local model}

The same scaling holds when the wall is as thick as the nucleus. Let $P_m$ be the metastable uniform polarization, $\phi=P-P_m$, and
\begin{equation}
U(\phi)=f(P_m+\phi)-f(P_m)-E\phi .
\end{equation}
Then $U(0)=U'(0)=0$ and $U''(0)>0$. I assume that $U>0$ for $\phi<0$ and for $0<\phi<\phi_1$, that $U<0$ somewhere beyond $\phi_1$, and that $U$ is bounded below. In an infinite uniform medium the energy above the metastable state is
\begin{equation}
F[\phi]=\int\Big[\tfrac12\sum_ig_i(\partial_i\phi)^2+U(\phi)\Big]d^3r,\qquad \phi\to0\ \text{far away}.
\label{F}
\end{equation}
If a code writes the gradient energy without the factor $\frac12$, its coefficients are half of these $g_i$.

With $x_i=\sqrt{g_i}u_i$ we have $g_i(\partial\phi/\partial x_i)^2=(\partial\phi/\partial u_i)^2$ and $d^3r=\sqrt\Gamma\,d^3u$, hence
\begin{equation}
F=\sqrt\Gamma\,(T+V),\qquad T=\tfrac12\int|\nabla_u\phi|^2d^3u,\quad V=\int U(\phi)\,d^3u .
\label{scaled}
\end{equation}
The barrier is the lowest possible value of the highest energy met on a continuous path from $\phi=0$ to a state with $F<0$. The substitution pairs every path in $\mathbf x$ with one in $\mathbf u$ and multiplies all energies by the same factor. Therefore
\begin{equation}
\boxed{\;\Delta F=\sqrt{g_xg_yg_z}\;B\;}
\label{law}
\end{equation}
where $B$, the barrier of $T+V$, depends on $f$ and $E$ but not on the $g_i$. No shape has been assumed. For a gradient tensor $G$ with off-diagonal elements, rotation to its principal axes gives $\Gamma=\det G$.

\section{Why the rescaled nucleus is a sphere}

\paragraph{Spreading out a trial field.} Replace $\phi(\mathbf u)$ by $\phi(\mathbf u/\lambda)$. Squared gradients scale as $\lambda^{-2}$ and volume as $\lambda^3$, so the energy is $\lambda T+\lambda^3V$. For $V<0$ it rises from zero, peaks where $T=3\lambda^2|V|$, and then falls below zero. The peak is $\lambda(T-\lambda^2|V|)=\frac23\lambda T$, or
\begin{equation}
J[\phi]=\frac23\,\frac{T^{3/2}}{\sqrt{3|V|}} .
\label{J}
\end{equation}
Each trial field with $V<0$ thus gives an upper bound, $B\le J$.

\paragraph{Making the field spherical.} Setting $\phi=0$ wherever $\phi<0$ removes non-negative parts of $T$ and $V$, so $J$ does not rise. Next let $v(c)$ be the volume in which $\phi>c$, and let $\phi^*$ be the spherical, outward-decreasing field with the same $v(c)$. $V$ depends on $v(c)$ alone and is unchanged. For a smooth field without flat parts, a layer between levels $c$ and $c+dc$ has thickness $dc/|\nabla\phi|$. With $A$ the area of the level surface, the Cauchy--Schwarz inequality gives
\begin{equation}
2T=\int dc\int|\nabla\phi|\,dA\;\ge\;\int dc\,\frac{A(c)^2}{-v'(c)},\qquad -v'(c)=\int\frac{dA}{|\nabla\phi|} .
\end{equation}
For $\phi^*$ the gradient is constant on each level, so equality holds, and its area is the least possible at the given volume. Hence $T[\phi^*]\le T[\phi]$; other fields follow by approximation.

\paragraph{No path passes lower.} Consider $Q=T+3V$ along a path. At its end $V<-T$, so $Q<0$. Near its start $Q>0$, for the following reason. A spherical field obeys
\begin{equation}
\phi^*(u)\le\int_u^\infty|\phi^{*\prime}|\,dr\le\Big(\int_u^\infty\phi^{*\prime2}r^2dr\Big)^{1/2}\Big(\int_u^\infty\frac{dr}{r^2}\Big)^{1/2}\le\sqrt{\frac{T}{2\pi u}} .
\end{equation}
The region $\phi>\phi_1$, the only one where $U$ can be negative, then has radius at most $T/(2\pi\phi_1^2)$ and volume of order $T^3$ at most. So $V\ge-CT^3$ with a constant $C$, and $Q\ge T-3CT^3>0$ for small $T>0$. The path must cross $Q=0$ with $T>0$. There $V=-T/3$ and its energy is $\frac23T$, which equals $J$ of that field. Thus $B$ is the greatest lower bound of $J$.

If this bound is attained, it is attained by a spherical field. Choose its scale so that $V=-T/3$. Stationarity of $\ln J$ gives
\begin{equation}
0=\frac32\frac{\delta T}{T}-\frac12\frac{\delta V}{V}=\frac{3}{2T}(\delta T+\delta V),
\end{equation}
so the field is a stationary point of $T+V$. Varying $T+V$ and integrating by parts yields $-\nabla_u^2\phi+U'(\phi)=0$, or, for a spherical field,
\begin{equation}
\phi''+\frac2u\phi'=U'(\phi),\qquad \phi'(0)=0,\quad\phi(\infty)=0 .
\label{radial}
\end{equation}
Back in real space the nucleus is
\begin{equation}
\phi(\mathbf r)=\phi\Big(\sqrt{x^2/g_x+y^2/g_y+z^2/g_z}\Big).
\label{ellipsoid}
\end{equation}
All its surfaces of equal polarization are similar ellipsoids with semi-axes in the ratio $\sqrt{g_x}:\sqrt{g_y}:\sqrt{g_z}$.

\section{Two relations useful in a code}

Let $T_i=\frac12g_i\int(\partial_i\phi)^2d^3r$ and let $V_r=\int U\,d^3r$ be the bulk energy in real space. Stretching the nucleus by $\lambda$ along $x$ alone gives $T_x/\lambda+\lambda(T_y+T_z+V_r)$. At a stationary point the derivative at $\lambda=1$ vanishes, so $T_y+T_z+V_r=T_x$ and
\begin{equation}
\Delta F=2T_x=2T_y=2T_z .
\label{equal}
\end{equation}
A computed saddle of the local energy (\ref{F}) that violates this is unconverged, or is disturbed by its grid or box. If the code also includes depolarization or elastic fields, the three terms need not be equal. The relation also gives the barrier law without rescaling. When $g_x$ changes, the accompanying change of the field does not alter $F$ to first order, so
\begin{equation}
\frac{\partial\Delta F}{\partial g_x}=\frac{T_x}{g_x}=\frac{\Delta F}{2g_x},
\end{equation}
which integrates to $\Delta F\propto\sqrt{g_x}$, and likewise for $y$ and $z$.

Suppose instead that a model forces the nucleus to be a sphere in real space. Each direction then carries a third of $\int|\nabla\phi|^2$, and the gradient energy is that of an isotropic medium with $\bar g=(g_x+g_y+g_z)/3$. The lowest pass becomes $\bar g^{3/2}B$, too high by the factor
\begin{equation}
\Big(\frac{\bar g}{\Gamma^{1/3}}\Big)^{3/2}\ge1 .
\label{penalty}
\end{equation}

\section{Quartic free energy}

Take $f=-\frac12|a|P^2+\frac14|a|P^4/P_s^2$, whose wells at $E=0$ are $\pm P_s$. With $p=P/P_s$, $e=E/(|a|P_s)$ and $x_i=L_is_i$, $L_i=\sqrt{g_i/|a|}$, every term of the energy density carries the factor $|a|P_s^2$. Hence
\begin{equation}
\Delta F=|a|P_s^2L_xL_yL_z\,b(e)=\frac{P_s^2\sqrt{\Gamma}}{\sqrt{|a|}}\,b(e),
\label{quartic}
\end{equation}
where $b(e)$ is the barrier of the reduced problem with unit gradient coefficients.

Uniform states obey $p^3-p=e$. The metastable root exists up to the maximum of $p^3-p$ at $p=-1/\sqrt3$, which gives $e_c=2/(3\sqrt3)$.

\paragraph{Small field.} At $e=0$ the reduced bulk energy is $(1-p^2)^2/4$, so the reduced $s_0$ is $\int_{-1}^1(1-p^2)\,dp/\sqrt2=2\sqrt2/3$, and Eq.~(\ref{thin}) applies. Numerical solution of Eq.~(\ref{radial}) differs from this thin-wall barrier, evaluated with the full difference $\Delta f$ between the wells at field $e$, by 3.6\% of the thin-wall value at $e=0.08$ and by 14\% at $e=0.16$.

\paragraph{Near the end of metastability.} Put $p_m=-1/\sqrt3-\delta$ with small $\delta>0$. Then $e=e_c-\sqrt3\,\delta^2-\delta^3$, and the curvature is $m^2=3p_m^2-1\approx2\sqrt3\,\delta$, so $m^2\propto(e_c-e)^{1/2}$. The reduced potential is $U=\frac12m^2\phi^2-\kappa\phi^3+\frac14\phi^4$ with $\kappa=-p_m$. Setting $\phi=(m^2/\kappa)\chi$ and measuring length in units of $1/m$ turns the gradient, quadratic and cubic terms into $m^6/\kappa^2$ times pure numbers, while the quartic term is smaller by $m^2$. The volume element contributes $m^{-3}$, so
\begin{equation}
b\propto m^3/\kappa^2\propto(e_c-e)^{3/4}.
\end{equation}
The barrier vanishes while the nucleus widens as $1/m$ and its amplitude fades. This law is approached slowly: solutions of Eq.~(\ref{radial}) give a local exponent of about 1.0 for $e_c-e$ between 0.03 and 0.07, 0.81 between 0.003 and 0.01, and 0.76 between $10^{-4}$ and $3\times10^{-4}$, so it does not apply to the example below. It remains an ellipsoid with the same axis ratios.

\section{Worked example}

The model parameters are round values in the rough room-temperature regime of the ferroelectric semiconductor Sn$_2$P$_2$S$_6$: $P_s=15\ \mu\mathrm{C/cm^2}$ and $|a|=1.5\times10^8$ V\,m/C. The gradient coefficients are assumed, not measured: $(g_x,g_y,g_z)=(2.25,\,4.00,\,6.25)\times10^{-10}$ V\,m$^3$/C, with $z$ the polar axis. The field is 0.070 MV/cm. In SI units
\begin{equation}
e=\frac{7.0\times10^6}{1.5\times10^8\times0.15}=0.311 ,
\end{equation}
below $e_c=0.385$, which corresponds to 0.087 MV/cm. This limit belongs to the quartic model. Sn$_2$P$_2$S$_6$ lies near a tricritical point, where a sixth-order term in $f$ also matters, and its own limit of metastability may lie below the field used here. A pure sixth-order $f$ with the same $P_s$ and the same curvature at the wells would already lose metastability at 0.060 MV/cm, and real crystals switch at fields far below either limit. The numbers that follow illustrate the model and are not predictions for the material. The roots of $p^3-p=e$ are $-0.773$ (metastable), $-0.356$ (top) and $1.129$ (stable).

Equation~(\ref{radial}) was solved by shooting: the central value was bisected between solutions that overshoot $\phi=0$ and solutions that turn back, and the profile was refined by Newton's method in a sine basis. The result is
\begin{equation}
T=23.44,\qquad V=-7.81,\qquad b=T+V=15.63 ,
\end{equation}
with $V=-T/3$ as required. At the centre $p=0.74$, well short of 1.129: this nucleus has no core of the stable domain. Its radius, where $\phi$ is half its central value, is 2.659.

The lengths $L_i$ are 1.225, 1.633 and 2.041 nm, so the half-height semi-axes are
\begin{equation}
2.659\,(L_x,L_y,L_z)=(3.26,\,4.34,\,5.43)\ \mathrm{nm},
\end{equation}
in the ratio $3:4:5$ of the $\sqrt{g_i}$. The energy unit $|a|P_s^2L_xL_yL_z$ is 0.0860 eV, and
\begin{equation}
\Delta F=0.0860\ \mathrm{eV}\times15.63=1.34\ \mathrm{eV}=2.15\times10^{-19}\ \mathrm{J}.
\end{equation}

The thin-wall formula gives 3.21 eV, 2.4 times too much at this field. Its tensions are 3.90, 5.20 and 6.50 mJ/m$^2$ for normals along $x$, $y$ and $z$. A much better shortcut is to minimize $J$ over $\phi=A/\{1+\exp[(u-R)/w]\}$. A scan over $A$ and $w/R$ came within 0.1\% of $b$. Forcing a sphere in real space costs the factor (\ref{penalty}), here 1.134.

The second variation of the reduced energy is the operator $-\nabla^2+3p^2-1$. Its lowest eigenvalues on the computed profile are $-0.320$ for spherical changes, zero for displacements ($l=1$) and $0.445$ for $l=2$; larger $l$ lies higher because the term $l(l+1)/u^2$ grows. The spherical sector has one negative eigenvalue, so the nucleus has a single direction of descent. Rescaling leaves this operator unchanged, so the same holds for the ellipsoid.

\section{What the local model leaves out}

\paragraph{Depolarization.} The polarization $\phi$ along $z$ carries bound charge $-\partial_z\phi$. In a background of isotropic permittivity $\epsilon_b$ its field has Fourier components $-\mathbf k\,k_z\phi_{\mathbf k}/(\epsilon_0\epsilon_bk^2)$, with energy
\begin{equation}
W=\frac{1}{2\epsilon_0\epsilon_b}\int\frac{d^3k}{(2\pi)^3}\,\frac{k_z^2}{k^2}\,|\phi_{\mathbf k}|^2 .
\end{equation}
For the profile (\ref{ellipsoid}), $\phi_{\mathbf k}$ depends only on the length of $\mathbf q$, $q_i=\sqrt{g_i}k_i$, while $k_z^2/k^2$ depends only on its direction. The average over directions factors out:
\begin{equation}
W=\frac{N_z}{2\epsilon_0\epsilon_b}\int\phi^2d^3r,\qquad
N_z=\Big\langle\frac{q_z^2/g_z}{\sum_iq_i^2/g_i}\Big\rangle .
\end{equation}
The average may be taken with Gaussian weight $e^{-q^2/2}$, since the ratio does not depend on $|\mathbf q|$. Writing $1/S=\frac12\int_0^\infty e^{-tS/2}dt$ for the denominator $S$ and doing the Gaussian integrals gives
\begin{equation}
N_z=\frac{\sqrt\Gamma}{2}\int_0^\infty\frac{dt}{(t+g_z)\sqrt{(t+g_x)(t+g_y)(t+g_z)}} ,
\end{equation}
the depolarizing factor of the ellipsoid. Here $N_z=0.240$. With a rough $\epsilon_b=7$ and the computed profile, $W=155$ eV, which is 115 times the local barrier.

The value 1.34 eV is therefore not the barrier of an unscreened crystal. With this $W$ added, dilating the nucleus never brings its energy below zero. Nor does another profile with the same axis ratios help: $W$ costs $12.9\,|a|\phi^2$ per volume, while the bulk energy gains at most $0.20\,|a|\phi^2$. The true saddle must therefore have another shape. The local result describes the limit in which other charges compensate the bound charge. This is an idealization: here it takes about 87 elementary charges at each end of the nucleus, with a density of up to $2\times10^{20}$ cm$^{-3}$, which ordinary carriers in a lightly doped semiconductor cannot supply. If a uniform fraction $\eta$ of it remains, the energy is $\eta^2W$. Keeping this below a tenth of the barrier requires $\eta<\sqrt{0.1\times1.34/155}\approx0.03$.

\paragraph{Lattice and temperature.} On a lattice of spacing $d$, nearest-neighbour differences replace $k_i^2$ by $(2-2\cos k_id)/d^2$. With a rough $d=0.8$ nm and the profile held fixed, this lowers the barrier by 1.2\%. Pinning of the wall by the lattice is not included. At 300 K, $k_BT=0.0259$ eV and the barrier is 52 $k_BT$. The energy unit is only 3.3 $k_BT$, so fluctuations about the mean-field profile are not negligible. They are not included here, and they can change even the first digit of the barrier.

\paragraph{The real material.} The polarization is typical of Sn$_2$P$_2$S$_6$ to the accuracy of a rough value, but the axis ratios follow from assumed coefficients. The nearly complete compensation of bound charge assumed here should not be expected in a real crystal without a dense source of charge. With none at all, the energy of the nucleus computed here would be larger by two orders of magnitude for a permittivity of 7 in all directions, and still by a factor of about 40 if the permittivity across $z$ were 50. Real crystals also contain defects, surfaces and existing walls, where switching can start more easily than in the uniform medium treated here. The square-root law can be used to compare gradient coefficients when $f$ and $E$ are held fixed and the bound charge is almost fully compensated. With partial compensation the added energy $\eta^2W$ depends on the $g_i$ also through $N_z$, and the law no longer holds for each $g_i$ separately. Nor does the law by itself predict a coercive field.
